# Binding energy that holds a vacancy cluster against entropic dispersal: verification in Python

```python
# Result under test: a large vacancy cluster resists dispersal into a host
# with vacant-site fraction x when the binding energy per vacancy exceeds
#     E_b = k T ln(1/x).
# E_b: energy to move one vacancy from the large cluster to an isolated host
# site; T: temperature; k: Boltzmann constant. Energies are in eV, lengths in nm.
import numpy as np
from scipy.special import gammaln
from scipy.constants import k, e, epsilon_0, pi

k_ev = k / e
T = 600.0
x = 0.001
kT = k_ev * T
threshold = kT * np.log(1 / x)


def log_weights(sites, vacancies, binding):
    """Log Boltzmann weight for every number n of dissolved vacancies."""
    n = np.arange(vacancies + 1)
    rest = sites - vacancies
    log_count = gammaln(rest + n + 1) - gammaln(n + 1) - gammaln(rest + 1)
    return n, log_count - n * binding / kT


def mean_dissolved(sites, vacancies, binding):
    n, logw = log_weights(sites, vacancies, binding)
    w = np.exp(logw - logw.max())
    return np.sum(n * w) / np.sum(w)


# Host fraction in equilibrium with a surviving cluster, from the full sum
L_open, N_open = 10**6, 3000
n_mean = mean_dissolved(L_open, N_open, threshold)
x_sum = n_mean / (L_open - N_open + n_mean)
assert abs(x_sum / x - 1) < 0.005   # finite-size error is of order 1/L_open

# Complete dispersal: average entropy per vacancy from the exact count
L_box, N_box = 10**7, 10**4
log_all = gammaln(L_box + 1) - gammaln(N_box + 1) - gammaln(L_box - N_box + 1)
average_entropy = log_all / N_box
assert abs(average_entropy - (np.log(1 / x) + 1)) < 0.003
whole_energy = kT * (np.log(1 / x) + 1)

# At that energy a partly dissolved state beats both end states
_, logw = log_weights(L_box, N_box, whole_energy)
assert logw.max() > max(logw[0], logw[-1]) + 1000

# Surviving part of the cluster in a closed box of total fraction x
energies = [0.30, threshold, whole_energy, 0.50]
survival = [1 - mean_dissolved(L_box, N_box, E) / N_box for E in energies]
for E, s in zip(energies, survival):
    predicted = max(0.0, 1 - np.exp(-E / kT) / x)
    assert abs(s - predicted) < 0.015   # fluctuations at the threshold

# Filament geometry and side-surface correction at fixed length
site_density = 55.0      # oxygen sites per nm^3
radius, length = 2.5, 5.0
gamma_si = 0.5           # J/m^2
gamma = gamma_si / e * 1e-18
volume_site = 1 / site_density
N_fil = pi * radius**2 * length * site_density


def side_energy(number):
    r = np.sqrt(number * volume_site / (pi * length))
    return gamma * 2 * pi * r * length


surface_shift = gamma * volume_site / radius
removed_one = side_energy(N_fil) - side_energy(N_fil - 1)
assert abs(removed_one / surface_shift - 1) < 1e-3

# Vibrational correction: three modes soften when a vacancy disperses
mode_cluster, mode_host = 0.050, 0.040


def oscillator_free_energy(quantum):
    return quantum / 2 + kT * np.log(1 - np.exp(-quantum / kT))


vib_shift = 3 * kT * np.log(mode_cluster / mode_host)
vib_quantum = 3 * (oscillator_free_energy(mode_cluster)
                   - oscillator_free_energy(mode_host))
assert abs(vib_quantum / vib_shift - 1) < 0.10  # classical limit, quantum ~ kT

# Attraction between host vacancies: periodic simple cubic 4x4x4 lattice,
# all states with up to three vacancies
y = np.exp(-threshold / kT)
bond = threshold / 3
g = np.exp(bond / kT)
pos = np.array([(a, b, c) for a in range(4) for b in range(4) for c in range(4)])
d = np.abs(pos[:, None, :] - pos[None, :, :])
d = np.minimum(d, 4 - d).sum(axis=2)
B = np.where(d == 1, g, 1.0)
np.fill_diagonal(B, 0.0)
M = len(pos)
Z1, Z2, Z3 = M * y, y**2 * B.sum() / 2, y**3 * np.trace(B @ B @ B) / 6
x_ratio = (Z1 + 2 * Z2 + 3 * Z3) / (1 + Z1 + Z2 + Z3) / M / y
pair_ratio = 1 + 6 * y * (g - 1) - y
assert abs(x_ratio - pair_ratio) < 0.006   # triplets are left out of the formula
pair_shift = kT * np.log(pair_ratio)

# Coulomb scale for doubly ionised host vacancies
eps_r = 20.0
vac_density = x * site_density
spacing = vac_density ** (-1 / 3)
coulomb = 4 * e / (4 * pi * epsilon_0 * eps_r * spacing * 1e-9)

print(f"Temperature: {T:.0f} K")
print(f"Host vacant-site fraction x: {x:.3f}")
print(f"kT: {kT:.5f} eV")
print(f"ln(1/x), marginal entropy per vacancy: {np.log(1/x):.4f} k")
print(f"Threshold binding energy: {threshold:.4f} eV")
print(f"Threshold binding energy: {threshold*e*6.02214076e23/1000:.1f} kJ/mol")
print(f"Open test: {L_open} sites, {N_open} vacancies")
print(f"Host fraction from Boltzmann sum: {x_sum:.6f}")
print(f"Closed box: {L_box} sites, {N_box} vacancies")
print(f"Average entropy, complete dispersal: {average_entropy:.4f} k")
print(f"Energy from complete-dispersal comparison: {whole_energy:.4f} eV")
for E, s in zip(energies, survival):
    print(f"Surviving part at E_b = {E:.4f} eV: {100*s:.2f} %")
for temp in (300.0, 900.0):
    print(f"Threshold at {temp:.0f} K, same x: {k_ev*temp*np.log(1/x):.4f} eV")
    x_eq = np.exp(-threshold / (k_ev * temp))
    print(f"Equilibrium x at {temp:.0f} K, 600 K threshold E_b: {x_eq:.2e}")
print(f"Oxygen site density: {site_density:.0f} per nm^3")
print(f"Filament radius: {radius:.1f} nm, length: {length:.1f} nm")
print(f"Vacancies in filament: {N_fil:.0f}")
print(f"Host vacancy density: {vac_density*1e21:.2e} cm^-3")
print(f"Assumed surface energy: {gamma_si:.2f} J/m^2 = {gamma:.3f} eV/nm^2")
print(f"Volume per site: {volume_site:.5f} nm^3")
print(f"Surface shift: {surface_shift:.4f} eV")
print(f"Surface shift by removing one vacancy: {removed_one:.4f} eV")
print(f"Mode quantum, cluster: {1000*mode_cluster:.0f} meV")
print(f"Mode quantum, host: {1000*mode_host:.0f} meV")
print(f"Vibrational shift, classical: {vib_shift:.4f} eV")
print(f"Vibrational shift, quantum: {vib_quantum:.4f} eV")
print(f"Bond energy between neighbour vacancies: {bond:.4f} eV")
print(f"Pair factor g: {g:.3f}")
print(f"x/y from pair formula: {pair_ratio:.4f}")
print(f"x/y from lattice sum: {x_ratio:.4f}")
print(f"Host-attraction shift: {pair_shift:.4f} eV")
total = threshold + surface_shift + vib_shift + pair_shift
print(f"Threshold with these three shifts: {total:.3f} eV")
print(f"Relative permittivity: {eps_r:.0f}")
print(f"Mean spacing of host vacancies: {spacing:.2f} nm")
print(f"Coulomb scale, doubly ionised: {coulomb:.3f} eV")
print("success")
```

Printed output:

```
Temperature: 600 K
Host vacant-site fraction x: 0.001
kT: 0.05170 eV
ln(1/x), marginal entropy per vacancy: 6.9078 k
Threshold binding energy: 0.3572 eV
Threshold binding energy: 34.5 kJ/mol
Open test: 1000000 sites, 3000 vacancies
Host fraction from Boltzmann sum: 0.001000
Closed box: 10000000 sites, 10000 vacancies
Average entropy, complete dispersal: 7.9067 k
Energy from complete-dispersal comparison: 0.4089 eV
Surviving part at E_b = 0.3000 eV: 0.00 %
Surviving part at E_b = 0.3572 eV: 0.79 %
Surviving part at E_b = 0.4089 eV: 63.24 %
Surviving part at E_b = 0.5000 eV: 93.69 %
Threshold at 300 K, same x: 0.1786 eV
Equilibrium x at 300 K, 600 K threshold E_b: 1.00e-06
Threshold at 900 K, same x: 0.5357 eV
Equilibrium x at 900 K, 600 K threshold E_b: 1.00e-02
Oxygen site density: 55 per nm^3
Filament radius: 2.5 nm, length: 5.0 nm
Vacancies in filament: 5400
Host vacancy density: 5.50e+19 cm^-3
Assumed surface energy: 0.50 J/m^2 = 3.121 eV/nm^2
Volume per site: 0.01818 nm^3
Surface shift: 0.0227 eV
Surface shift by removing one vacancy: 0.0227 eV
Mode quantum, cluster: 50 meV
Mode quantum, host: 40 meV
Vibrational shift, classical: 0.0346 eV
Vibrational shift, quantum: 0.0368 eV
Bond energy between neighbour vacancies: 0.1191 eV
Pair factor g: 10.000
x/y from pair formula: 1.0530
x/y from lattice sum: 1.0559
Host-attraction shift: 0.0027 eV
Threshold with these three shifts: 0.417 eV
Relative permittivity: 20
Mean spacing of host vacancies: 2.63 nm
Coulomb scale, doubly ionised: 0.110 eV
success
```
